# Implicit differentiation of a converged Kohn-Sham solution compared with unrolling: verification in Python

```python
"""Implicit derivatives of a converged Kohn-Sham solution, against unrolling.

Result under test: at the fixed point n = F(n, theta),
    dn/dtheta = (1 - chi0 K)^(-1) chi0 w,   dE/dtheta = partial E_xc/partial theta,
with chi0 = dn/dv, K = Hartree + xc kernel, w = partial v_xc/partial theta.
Unrolling damped iterations has the same limit, with an error that grows by
a factor k relative to the density error after k steps.
Model: 4 spin-paired electrons in 1D, E_xc = -integral a n^2/(1+b n) dx.
Hartree atomic units (hbar = m = e = 1); theta = (a, b).
Q = integral x^2 n dx is the observable whose gradient is wanted.
"""
import numpy as np
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
OMEGA, BUMP, SOFT = 0.6, 0.2, 1.0
THETA = np.array([0.4, 0.5])
PAIRS = 2                      # doubly occupied orbitals
TARGET = 1e-8                  # relative accuracy used to compare costs


def xc_energy_density(n, th):
    return -th[0] * n**2 / (1 + th[1] * n)


def xc_potential(n, th):
    return -th[0] * (2 * n + th[1] * n**2) / (1 + th[1] * n)**2


def xc_kernel(n, th):
    return -2 * th[0] / (1 + th[1] * n)**3


def xc_energy_density_by_parameter(n, th):
    d = 1 + th[1] * n
    return np.column_stack([-n**2 / d, th[0] * n**3 / d**2])


def xc_potential_by_parameter(n, th):
    d = 1 + th[1] * n
    return np.column_stack([-(2 * n + th[1] * n**2) / d**2,
                            th[0] * n**2 * (3 + th[1] * n) / d**3])


class Model:
    """Kohn-Sham problem on a uniform grid with a sinc-basis kinetic energy."""

    def __init__(self, h):
        self.h = h
        half = int(round(10 / h))
        self.x = h * np.arange(-half, half + 1)
        size = len(self.x)
        diff = np.subtract.outer(np.arange(size), np.arange(size))
        safe = np.where(diff == 0, 1, diff)
        self.kinetic = np.where(diff == 0, np.pi**2 / 3, 2.0 / safe**2)
        self.kinetic = self.kinetic * (-1.0)**np.abs(diff) / (2 * h**2)
        self.v_ext = (0.5 * OMEGA**2 * self.x**2
                      + BUMP * np.exp(-(self.x - 1)**2))
        self.coulomb = h / np.sqrt((h * diff)**2 + SOFT**2)
        guess = np.exp(-self.x**2 / 6)
        self.guess = 2 * PAIRS * guess / (h * guess.sum())

    def potential(self, n, th):
        return self.v_ext + self.coulomb @ n + xc_potential(n, th)

    def orbitals(self, v):
        eps, vec = np.linalg.eigh(self.kinetic + np.diag(v))
        phi = vec / np.sqrt(self.h)
        return 2 * (phi[:, :PAIRS]**2).sum(axis=1), eps, phi

    def chi0(self, eps, phi):
        prod = phi[:, :PAIRS, None] * phi[:, None, PAIRS:]
        gaps = eps[:PAIRS, None] - eps[None, PAIRS:]
        prod = prod.reshape(len(self.x), -1)
        return 4 * self.h * (prod / gaps.ravel()) @ prod.T

    def kernel(self, n, th):
        return self.coulomb + np.diag(xc_kernel(n, th))

    def iterate(self, n, th, mix, steps, field=0.0):
        for _ in range(steps):
            v = self.potential(n, th) + field
            n = n + mix * (self.orbitals(v)[0] - n)
        return n

    def converge(self, th, field=0.0):
        n = self.iterate(self.guess, th, 0.4, 200, field)
        out = self.orbitals(self.potential(n, th) + field)[0]
        assert np.max(np.abs(out - n)) < 1e-11
        return n

    def energy(self, n_in, th):
        """Variational energy of the orbitals generated by the input density."""
        v = self.potential(n_in, th)
        n, eps, _ = self.orbitals(v)
        return (2 * eps[:PAIRS].sum() + self.h * np.sum(
            (self.v_ext - v) * n + 0.5 * n * (self.coulomb @ n)
            + xc_energy_density(n, th)))

    def linearize(self, n, th):
        """Output density, chi0, K, w and the implicit response at input n."""
        out, eps, phi = self.orbitals(self.potential(n, th))
        chi, ker = self.chi0(eps, phi), self.kernel(n, th)
        w = xc_potential_by_parameter(n, th)
        s = np.linalg.solve(np.eye(len(n)) - chi @ ker, chi @ w)
        return out, chi, ker, w, s

    def energy_slopes(self, n_in, n_out, response, th):
        """Bare parameter derivative, and the one with the residual term."""
        bare = self.h * xc_energy_density_by_parameter(n_out, th).sum(axis=0)
        residual = self.potential(n_out, th) - self.potential(n_in, th)
        return bare, bare + self.h * residual @ response


def relative(value, reference):
    return np.linalg.norm(value - reference) / np.linalg.norm(reference)


def first_lasting(errors):
    """Index from which every later error stays below the target."""
    errors = np.asarray(errors)
    assert errors[-1] < TARGET
    bad = np.flatnonzero(errors >= TARGET)
    return int(bad[-1]) + 1 if len(bad) else 0


model = Model(0.25)
h, x = model.h, model.x
g = x**2
n_star = model.converge(THETA)
energy = model.energy(n_star, THETA)
Q = h * g @ n_star
_, chi, ker, w, s_star = model.linearize(n_star, THETA)
eps_levels = model.orbitals(model.potential(n_star, THETA))[1]
gap = eps_levels[PAIRS] - eps_levels[PAIRS - 1]
dE = h * xc_energy_density_by_parameter(n_star, THETA).sum(axis=0)
dQ = h * g @ s_star
d2E = h * w[:, 0] @ s_star[:, 0]

# chi0 against the density change of a directly perturbed potential
probe = np.sin(x) + 0.3 * np.cos(2 * x)
v_star = model.potential(n_star, THETA)
fd_chi = (model.orbitals(v_star + 1e-4 * probe)[0]
          - model.orbitals(v_star - 1e-4 * probe)[0]) / 2e-4
assert relative(chi @ probe, fd_chi) < 1e-5

# converged responses against independently converged solutions
step = 5e-4
shifted = {}
fd_dE, fd_dQ, fd_error = np.zeros(2), np.zeros(2), np.zeros(2)
for j in range(2):
    for sign in (1, -1):
        th = THETA.copy()
        th[j] += sign * step
        shifted[j, sign] = (th, model.converge(th))
    fd_n = (shifted[j, 1][1] - shifted[j, -1][1]) / (2 * step)
    fd_error[j] = relative(s_star[:, j], fd_n)
    fd_dQ[j] = h * g @ fd_n
    fd_dE[j] = (model.energy(shifted[j, 1][1], shifted[j, 1][0])
                - model.energy(shifted[j, -1][1], shifted[j, -1][0])) / (2 * step)
assert np.all(fd_error < 1e-5)
assert relative(dE, fd_dE) < 1e-6
assert relative(dQ, fd_dQ) < 1e-5

# curvature of the energy in a
wide = 0.01
E_side = []
for sign in (1, -1):
    th = THETA + np.array([sign * wide, 0.0])
    E_side.append(model.energy(model.converge(th), th))
fd_d2E = (sum(E_side) - 2 * energy) / wide**2
assert d2E < 0 and abs(d2E / fd_d2E - 1) < 1e-3

# adjoint density is the response to a real external potential g
identity = np.eye(len(x))
dielectric = identity - chi @ ker
y = np.linalg.solve(dielectric, chi @ g)
lam = 1e-4
fd_y = (model.converge(THETA, lam * g) - model.converge(THETA, -lam * g)) / (2 * lam)
assert relative(y, fd_y) < 1e-5
assert relative(h * y @ w, fd_dQ) < 1e-5

# finer grid
fine = Model(0.2)
n_fine = fine.converge(THETA)
s_fine = fine.linearize(n_fine, THETA)[4]
grid_E = abs(fine.energy(n_fine, THETA) - energy)
grid_dQ = relative(fine.h * fine.x**2 @ s_fine, dQ)
assert grid_E < 1e-7 and grid_dQ < 1e-6

# damping chosen so that the stiffest screening mode controls the rate
spectrum, left_vectors = np.linalg.eig(dielectric.T)
assert np.max(np.abs(spectrum.imag)) < 1e-8
top = int(np.argmax(spectrum.real))
left = left_vectors[:, top].real
eps_max, eps_min = spectrum.real.max(), spectrum.real.min()
assert eps_min > 0
beta = round(1.7 / eps_max, 2)
rho = 1 - beta * eps_max
others = np.delete(spectrum.real, top)
rho_next = np.max(np.abs(1 - beta * others))
assert rho_next < abs(rho) < 1

# unroll the iteration, carrying the exact tangent
K_TOTAL = 110
n, s = model.guess.copy(), np.zeros((len(x), 2))
densities, tangents, implicit, tape, slope_errors = [], [], [], [], []
for k in range(K_TOTAL + 1):
    out, chi_k, ker_k, w_k, s_imp = model.linearize(n, THETA)
    s_out = chi_k @ (ker_k @ s + w_k)
    bare, unrolled_E = model.energy_slopes(n, out, s_out, THETA)
    corrected = model.energy_slopes(n, out, s_imp, THETA)[1]
    slope_errors.append([abs(bare[0] - dE[0]), abs(unrolled_E[0] - dE[0]),
                         abs(corrected[0] - dE[0])])
    densities.append(n)
    tangents.append(s)
    implicit.append(s_imp)
    tape.append((chi_k, ker_k, w_k))
    if k == 12:
        unrolled_E12 = unrolled_E[0]
    n = n + beta * (out - n)
    s = s + beta * (s_out - s)

# tangent against finite differences of the truncated iteration
ends = [(shifted[0, sg][0], model.iterate(model.guess, shifted[0, sg][0], beta, 12))
        for sg in (1, -1)]
fd_trunc = (ends[0][1] - ends[1][1]) / (2 * step)
assert relative(tangents[12][:, 0], fd_trunc) < 1e-4
fd_E12 = (model.energy(ends[0][1], ends[0][0])
          - model.energy(ends[1][1], ends[1][0])) / (2 * step)
assert abs(unrolled_E12 / fd_E12 - 1) < 1e-5

# reverse sweep gives the forward gradient
adjoint, reverse = g.copy(), np.zeros(2)
for chi_k, ker_k, w_k in reversed(tape[:40]):
    pulled = chi_k @ adjoint
    reverse += beta * h * pulled @ w_k
    adjoint = (1 - beta) * adjoint + beta * ker_k @ pulled
assert relative(reverse, h * g @ tangents[40]) < 1e-10

# linear growth of derivative error relative to density error
ratio = [left @ (tangents[k][:, 0] - s_star[:, 0]) / (left @ (densities[k] - n_star))
         for k in (30, 50)]
growth = (ratio[1] - ratio[0]) / 20
rho_side = []
for sg in (1, -1):
    th, n_th = shifted[0, sg]
    _, chi_th, ker_th, _, _ = model.linearize(n_th, th)
    rho_side.append(1 - beta * np.linalg.eigvals(identity - chi_th @ ker_th).real.max())
growth_law = (rho_side[0] - rho_side[1]) / (2 * step) / rho
assert abs(growth / growth_law - 1) < 1e-2

# orders of the errors at a density displaced from the fixed point
displaced = []
for t in (0.02, 0.01):
    n_t = n_star + t * (model.guess - n_star)
    out_t, _, _, _, s_t = model.linearize(n_t, THETA)
    bare, corrected = model.energy_slopes(n_t, out_t, s_t, THETA)
    displaced.append([np.linalg.norm(s_t[:, 0] - s_star[:, 0]),
                      abs(bare[0] - dE[0]), abs(corrected[0] - dE[0])])
orders = np.log2(np.array(displaced[0]) / np.array(displaced[1]))
assert np.all(np.abs(orders - np.array([1, 1, 2])) < 0.15)

# cost for the gradient of Q at equal accuracy
k_density = first_lasting([relative(d, n_star) for d in densities])
k_unrolled = first_lasting([relative(h * g @ t, dQ) for t in tangents])
k_implicit = first_lasting([relative(h * g @ t, dQ) for t in implicit])

rhs = chi @ g
trial, damped_errors = np.zeros(len(x)), []
for _ in range(120):
    trial = trial + beta * (rhs - trial + chi @ (ker @ trial))
    damped_errors.append(relative(h * trial @ w, dQ))

basis, images, krylov_errors = [rhs / np.linalg.norm(rhs)], [], []
for _ in range(30):
    image = basis[-1] - chi @ (ker @ basis[-1])
    images.append(image)
    coef = np.linalg.lstsq(np.column_stack(images), rhs, rcond=None)[0]
    solution = np.column_stack(basis) @ coef
    krylov_errors.append(relative(h * solution @ w, dQ))
    new = image.copy()
    for _repeat in range(2):
        for q in basis:
            new = new - (q @ new) * q
    basis.append(new / np.linalg.norm(new))

# one application builds the right-hand side, one more is used per step
damped_cost = first_lasting(damped_errors) + 2
krylov_cost = first_lasting(krylov_errors) + 2
assert krylov_cost < damped_cost and krylov_cost < k_unrolled

print(f"trap frequency {OMEGA} E_h/hbar, bump {BUMP} E_h at 1 a0, width 1 a0")
print(f"softening {SOFT} a0; electrons {2 * PAIRS}; initial variance 3 a0^2")
print(f"a = {THETA[0]} E_h a0, b = {THETA[1]} a0")
print(f"grid: {len(x)} points, spacing {h} a0, box -10 to 10 a0")
print(f"energy E = {energy:.8f} E_h = {energy * HARTREE_EV:.5f} eV")
print(f"Q = {Q:.7f} a0^2; orbital gap = {gap:.5f} E_h")
print(f"dE/da = {dE[0]:.7f} 1/a0; finite difference {fd_dE[0]:.7f}")
print(f"dE/db = {dE[1]:.7f} E_h/a0; finite difference {fd_dE[1]:.7f}")
print(f"dQ/da = {dQ[0]:.6f} a0/E_h; finite difference {fd_dQ[0]:.6f}")
print(f"dQ/db = {dQ[1]:.6f} a0; finite difference {fd_dQ[1]:.6f}")
print(f"d2E/da2 = {d2E:.6f} 1/(E_h a0^2); finite difference {fd_d2E:.6f}")
print(f"relative error of dn/da, dn/db vs differences: {fd_error[0]:.1e}, {fd_error[1]:.1e}")
print(f"finer grid 0.2 a0: change of E {grid_E:.1e} E_h, of grad Q {grid_dQ:.1e} (relative)")
print(f"eigenvalues of 1-chi0 K: min {eps_min:.4f}, max {eps_max:.4f}")
print(f"damping beta = {beta:.2f}; rho = {rho:.4f}; next |rho| = {rho_next:.4f}")
print(f"growth per step: measured {growth:.5f}, rho'/rho {growth_law:.5f} 1/(E_h a0)")
print("relative errors: k, density, unrolled dn/da, implicit dn/da at n_k")
for k in (10, 20, 30, 40):
    print(f"  {k}  {relative(densities[k], n_star):.2e}"
          f"  {relative(tangents[k][:, 0], s_star[:, 0]):.2e}"
          f"  {relative(implicit[k][:, 0], s_star[:, 0]):.2e}")
print("errors of dE/da in 1/a0: k, bare, unrolled, implicit with residual term")
for k in (5, 10, 15, 20):
    print(f"  {k}  " + "  ".join(f"{e:.2e}" for e in slope_errors[k]))
print("orders in displacement: implicit dn/da, bare dE/da, corrected dE/da")
print("  " + ", ".join(f"{o:.3f}" for o in orders))
print(f"target relative error of grad Q: {TARGET:.0e}")
print(f"SCF steps until density has this relative error: {k_density}")
print(f"SCF steps needed by unrolled gradient: {k_unrolled}")
print(f"SCF steps needed by implicit gradient (direct solve): {k_implicit}")
print(f"chi0 applications, reverse unrolling: {k_unrolled}, stored states {k_unrolled}")
print(f"chi0 applications, damped adjoint at n*: {damped_cost}, stored states 1")
print(f"chi0 applications, Krylov adjoint at n*: {krylov_cost}, stored states 1")
print(f"Krylov vectors kept (basis and images): {2 * (krylov_cost - 1)}")
print("every check passed")
```

Printed output:

```
trap frequency 0.6 E_h/hbar, bump 0.2 E_h at 1 a0, width 1 a0
softening 1.0 a0; electrons 4; initial variance 3 a0^2
a = 0.4 E_h a0, b = 0.5 a0
grid: 81 points, spacing 0.25 a0, box -10 to 10 a0
energy E = 6.65392710 E_h = 181.06258 eV
Q = 9.5949743 a0^2; orbital gap = 0.44563 E_h
dE/da = -2.0639565 1/a0; finite difference -2.0639565
dE/db = 0.4516321 E_h/a0; finite difference 0.4516322
dQ/da = -2.853360 a0/E_h; finite difference -2.853360
dQ/db = 1.246098 a0; finite difference 1.246099
d2E/da2 = -0.259613 1/(E_h a0^2); finite difference -0.259614
relative error of dn/da, dn/db vs differences: 3.7e-08, 2.9e-07
finer grid 0.2 a0: change of E 2.0e-11 E_h, of grad Q 6.6e-12 (relative)
eigenvalues of 1-chi0 K: min 0.9057, max 1.7373
damping beta = 0.98; rho = -0.7026; next |rho| = 0.2629
growth per step: measured -2.08015, rho'/rho -2.08018 1/(E_h a0)
relative errors: k, density, unrolled dn/da, implicit dn/da at n_k
  10  5.55e-04  4.77e-02  2.85e-03
  20  1.63e-05  3.04e-03  8.35e-05
  30  4.77e-07  1.37e-04  2.45e-06
  40  1.40e-08  5.44e-06  7.17e-08
errors of dE/da in 1/a0: k, bare, unrolled, implicit with residual term
  5  1.17e-04  2.58e-04  3.56e-05
  10  2.08e-05  1.61e-05  1.04e-06
  15  3.54e-06  7.20e-07  3.05e-08
  20  6.06e-07  2.84e-08  8.95e-10
orders in displacement: implicit dn/da, bare dE/da, corrected dE/da
  1.000, 1.004, 2.001
target relative error of grad Q: 1e-08
SCF steps until density has this relative error: 41
SCF steps needed by unrolled gradient: 52
SCF steps needed by implicit gradient (direct solve): 39
chi0 applications, reverse unrolling: 52, stored states 52
chi0 applications, damped adjoint at n*: 38, stored states 1
chi0 applications, Krylov adjoint at n*: 7, stored states 1
Krylov vectors kept (basis and images): 12
every check passed
```
